# Normal-ordering the electronic Hamiltonian and the origin of the Fock matrix: test program

```python
"""
Result under test: for any reference determinant |0>,
    H = E_ref + F_N + V_N   (an operator identity), with
    H     = sum h[p,q] p+ q + 1/4 sum v[p,q,r,s] p+ q+ s r
    E_ref = sum_i h[i,i] + 1/2 sum_ij v[i,j,i,j]
    F_N   = sum f[p,q] {p+ q},   f[p,q] = h[p,q] + sum_i v[p,i,q,i]
    V_N   = 1/4 sum v[p,q,r,s] {p+ q+ s r}
p+ creates and p annihilates an electron in spin orbital p; i, j are
occupied in |0>; v[p,q,r,s] = <pq|rs> - <pq|sr>; braces mean normal order
relative to |0>. All operators are explicit matrices in Fock space.
"""
from functools import reduce
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar


def annihilators(count):
    """Matrices of the annihilation operators, signs included."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    one = np.eye(2)
    return [reduce(np.kron, [parity] * p + [lower] + [one] * (count - p - 1))
            for p in range(count)]


def bare_product(ops, ann):
    """ops is a list of (orbital, is_creator), multiplied left to right."""
    return reduce(np.matmul, [ann[p].T if cr else ann[p] for p, cr in ops])


def normal_product(ops, occupied, ann):
    """Move operators that annihilate the reference to the right, with sign."""
    kills = [cr == (p in occupied) for p, cr in ops]
    swaps = sum(kills[x] and not kills[y]
                for x in range(len(ops)) for y in range(x + 1, len(ops)))
    ordered = ([o for o, k in zip(ops, kills) if not k]
               + [o for o, k in zip(ops, kills) if k])
    return (-1) ** swaps * bare_product(ordered, ann)


def reference_state(occupied, ann):
    state = np.zeros(2 ** len(ann))
    state[0] = 1.0
    for i in reversed(occupied):
        state = ann[i].T @ state
    return state


def bare_parts(h, v, ann):
    """One- and two-electron operators straight from their definition."""
    m = len(ann)
    one = sum(h[p, q] * (ann[p].T @ ann[q])
              for p, q in product(range(m), repeat=2))
    two = np.zeros_like(one)
    for p, q, r, s in product(range(m), repeat=4):
        if v[p, q, r, s] != 0:
            string = [(p, True), (q, True), (s, False), (r, False)]
            two = two + 0.25 * v[p, q, r, s] * bare_product(string, ann)
    return one, two


def energy_and_fock(h, v, occupied):
    energy = sum(h[i, i] for i in occupied) + 0.5 * sum(
        v[i, j, i, j] for i in occupied for j in occupied)
    return energy, h + sum(v[:, i, :, i] for i in occupied)


def normal_parts(f, v, occupied, ann):
    m = len(ann)
    f_n = sum(f[p, q] * normal_product([(p, True), (q, False)], occupied, ann)
              for p, q in product(range(m), repeat=2))
    v_n = np.zeros_like(f_n)
    for p, q, r, s in product(range(m), repeat=4):
        if v[p, q, r, s] != 0:
            string = [(p, True), (q, True), (s, False), (r, False)]
            v_n = v_n + 0.25 * v[p, q, r, s] * normal_product(
                string, occupied, ann)
    return f_n, v_n


# ---------- general tests: random complex integrals, several references ------
rng = np.random.default_rng(7)
M = 6
ann6 = annihilators(M)
unit = np.eye(2 ** M)
h6 = rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))
h6 = (h6 + h6.conj().T) / 2
v6 = rng.normal(size=(M,) * 4) + 1j * rng.normal(size=(M,) * 4)
v6 = v6 - v6.transpose(1, 0, 2, 3)
v6 = v6 - v6.transpose(0, 1, 3, 2)
v6 = (v6 + v6.transpose(2, 3, 0, 1).conj()) / 2
one6, two6 = bare_parts(h6, v6, ann6)
H6 = one6 + two6
assert np.allclose(H6, H6.conj().T, atol=1e-11)

largest_error = 0.0
strings_tested = 0
references = [(), (0, 2, 3), (1, 4)]
for occ in references:
    ref = reference_state(occ, ann6)
    n = [1.0 if p in occ else 0.0 for p in range(M)]

    # contraction = product minus normal product, for every kind of pair
    for p, q in product(range(M), repeat=2):
        same = float(p == q)
        expected = {(True, False): same * n[p],
                    (False, True): same * (1 - n[p]),
                    (True, True): 0.0, (False, False): 0.0}
        for kinds, value in expected.items():
            pair = [(p, kinds[0]), (q, kinds[1])]
            gap = bare_product(pair, ann6) - normal_product(pair, occ, ann6)
            assert np.allclose(gap, value * unit, atol=1e-12)

    # expansion of every four-operator string p+ q+ s r
    N2 = {(p, q): normal_product([(p, True), (q, False)], occ, ann6)
          for p, q in product(range(M), repeat=2)}
    for p, q, r, s in product(range(M), repeat=4):
        string = [(p, True), (q, True), (s, False), (r, False)]
        normal = normal_product(string, occ, ann6)
        assert abs(ref @ normal @ ref) < 1e-12
        expansion = (normal
                     + (q == s) * n[q] * N2[p, r] - (q == r) * n[q] * N2[p, s]
                     + (p == r) * n[p] * N2[q, s] - (p == s) * n[p] * N2[q, r]
                     + n[p] * n[q] * ((p == r) * (q == s)
                                      - (p == s) * (q == r)) * unit)
        assert np.allclose(bare_product(string, ann6), expansion, atol=1e-12)
        strings_tested += 1

    # the complete operator identity
    e6, f6 = energy_and_fock(h6, v6, occ)
    FN6, VN6 = normal_parts(f6, v6, occ, ann6)
    error = np.abs(H6 - e6 * unit - FN6 - VN6).max()
    largest_error = max(largest_error, error)
    assert error < 1e-10
    assert abs(ref @ H6 @ ref - e6) < 1e-10
    assert abs(ref @ FN6 @ ref) < 1e-10 and abs(ref @ VN6 @ ref) < 1e-10

    # each block of f from matrix elements of the bare Hamiltonian
    empty = [p for p in range(M) if p not in occ]
    for i, j in product(occ, repeat=2):
        left, right = ann6[i] @ ref, ann6[j] @ ref
        assert abs(left @ H6 @ right - (e6 * (i == j) - f6[j, i])) < 1e-10
        assert abs(left @ VN6 @ right) < 1e-10
    for a, b in product(empty, repeat=2):
        left, right = ann6[a].T @ ref, ann6[b].T @ ref
        assert abs(left @ H6 @ right - (e6 * (a == b) + f6[a, b])) < 1e-10
        assert abs(left @ VN6 @ right) < 1e-10
    for i, a in product(occ, empty):
        single = ann6[a].T @ ann6[i] @ ref
        assert abs(ref @ H6 @ single - f6[i, a]) < 1e-10
        assert abs(ref @ VN6 @ single) < 1e-10

# ---------- worked example: two electrons in two spatial orbitals ------------
h11, h22, h12 = -1.50, -0.80, -0.10
J11, J22, J12, K12 = 0.70, 0.60, 0.50, 0.10
A, B = 0.05, 0.04            # (11|12) and (12|22)
h_space = np.array([[h11, h12], [h12, h22]])
table = np.array([[J11, A, J12], [A, K12, B], [J12, B, J22]])
assert np.linalg.eigvalsh(table).min() > 0   # a repulsion must be positive
eri = np.array([[[[table[p + q, r + s] for s in range(2)] for r in range(2)]
                 for q in range(2)] for p in range(2)])


def spin_integrals(h2, eri2):
    """Spin orbitals in the order 1 up, 1 down, 2 up, 2 down."""
    g = np.zeros((4,) * 4)
    for p, q, r, s in product(range(4), repeat=4):
        if p % 2 == r % 2 and q % 2 == s % 2:
            g[p, q, r, s] = eri2[p // 2, r // 2, q // 2, s // 2]
    return np.kron(h2, np.eye(2)), g - g.transpose(0, 1, 3, 2)


ann4 = annihilators(4)
occ4 = (0, 1)
ref4 = reference_state(occ4, ann4)
up = ann4[2].T @ ann4[0]
down = ann4[3].T @ ann4[1]
dets = np.array([ref4, up @ ref4, down @ ref4, up @ down @ ref4])


def block(operator):
    return dets @ operator @ dets.T


h4, v4 = spin_integrals(h_space, eri)
one4, two4 = bare_parts(h4, v4, ann4)
H4 = one4 + two4
E_ref, f4 = energy_and_fock(h4, v4, occ4)
FN4, VN4 = normal_parts(f4, v4, occ4, ann4)
FB, VB, HB = block(FN4), block(VN4), block(H4)
assert np.allclose(HB, E_ref * np.eye(4) + FB + VB, atol=1e-12)
f11, f12, f22 = f4[0, 0], f4[0, 2], f4[2, 2]

# closed forms in spatial integrals against the operator matrices
assert abs(ref4 @ H4 @ ref4 - (2 * h11 + J11)) < 1e-12
assert abs(f11 - (h11 + J11)) < 1e-12
assert abs(f22 - (h22 + 2 * J12 - K12)) < 1e-12
assert abs(f12 - (h12 + A)) < 1e-12
assert abs(FB[1, 1] - (f22 - f11)) < 1e-12
assert abs(FB[3, 3] - 2 * (f22 - f11)) < 1e-12
assert abs(VB[1, 1] - (K12 - J12)) < 1e-12
assert abs(VB[3, 3] - (J11 + J22 - 4 * J12 + 2 * K12)) < 1e-12
assert abs(VB[1, 2] - K12) < 1e-12 and abs(VB[0, 3] - K12) < 1e-12
assert abs(VB[1, 3] - (B - A)) < 1e-12
assert abs(VB[0, 1]) < 1e-12 and abs(FB[0, 3]) < 1e-12

cation = ann4[0] @ ref4
anion = ann4[2].T @ ref4
removal = cation @ H4 @ cation - ref4 @ H4 @ ref4
attachment = anion @ H4 @ anion - ref4 @ H4 @ ref4
assert abs(removal + f11) < 1e-12 and abs(attachment - f22) < 1e-12

levels = np.linalg.eigvalsh(HB)
E_ground = levels[0]


# rotate the orbitals until the reference energy is lowest
def rotated(angle):
    c, s = np.cos(angle), np.sin(angle)
    C = np.array([[c, -s], [s, c]])
    return (C.T @ h_space @ C,
            np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, C, C, C, C))


def reference_energy(angle):
    h2, g2 = rotated(angle)
    return 2 * h2[0, 0] + g2[0, 0, 0, 0]


scan = np.linspace(-np.pi / 2, np.pi / 2, 721)
start = scan[np.argmin([reference_energy(x) for x in scan])]
best = minimize_scalar(reference_energy, bounds=(start - 0.02, start + 0.02),
                       method='bounded', options={'xatol': 1e-10})
angle = best.x
h_hf, v_hf = spin_integrals(*rotated(angle))
E_hf, f_hf = energy_and_fock(h_hf, v_hf, occ4)
# a minimum located from energies fixes the angle only to about 1e-8
assert abs(f_hf[0, 2]) < 1e-6
assert E_hf < E_ref
one_hf, two_hf = bare_parts(h_hf, v_hf, ann4)
assert np.allclose(np.linalg.eigvalsh(block(one_hf + two_hf)), levels,
                   atol=1e-11)

# ---------- output -----------------------------------------------------------
eV = physical_constants['Hartree energy in eV'][0]


def show(label, value, unit_name='hartree', digits=4):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit_name}")


print("General test: spin orbitals", M, ", references", len(references))
print("Four-operator strings checked:", strings_tested)
print(f"Largest error of H = E_ref+F_N+V_N: {largest_error:.1e} (model units)")
print("Two-orbital model, input integrals")
for name, val in [("h11", h11), ("h22", h22), ("h12", h12),
                  ("J11 = (11|11)", J11), ("J22 = (22|22)", J22),
                  ("J12 = (11|22)", J12), ("K12 = (12|12)", K12),
                  ("(11|12)", A), ("(12|22)", B)]:
    show(name, val, digits=2)
print("Reference with orbital 1 doubly occupied")
show("E_ref", E_ref)
show("E_ref converted", E_ref * eV, "eV", 3)
show("f11", f11)
show("f22", f22)
show("f12", f12)
show("Sum of occupied f_ii", f4[0, 0] + f4[1, 1])
show("Half sum of <ij||ij>", 0.5 * sum(v4[i, j, i, j]
                                      for i in occ4 for j in occ4))
show("Removal energy from orbital 1, frozen orbitals", removal)
show("Attachment energy E(N+1)-E(N), orbital 2, frozen", attachment)
show("Single-reference coupling, bare one-electron part", block(one4)[0, 1])
show("Single-reference coupling, bare two-electron part", block(two4)[0, 1])
names = ["reference", "single up", "single down", "double"]
for title, matrix in [("F_N", FB), ("V_N", VB), ("H - E_ref",
                                               HB - E_ref * np.eye(4))]:
    print(title, "in hartree; columns: reference, up, down, double")
    for name, row in zip(names, matrix):
        print(f"  {name:12s}", " ".join(f"{round(float(x), 4) + 0.0:8.4f}"
                                       for x in row))
show("Ground energy, full diagonalization", E_ground, digits=6)
show("Ground energy minus E_ref", E_ground - E_ref, digits=6)
show("Ground energy minus E_ref, converted", (E_ground - E_ref) * eV, "eV", 4)
print("Orbitals rotated to minimize the reference energy")
show("Rotation angle", angle, "rad", 5)
show("Hartree-Fock E_ref", E_hf, digits=6)
show("Hartree-Fock f11", f_hf[0, 0], digits=5)
show("Hartree-Fock f22", f_hf[2, 2], digits=5)
show("Hartree-Fock f12", f_hf[0, 2], digits=5)
show("Orbital relaxation, E_HF - E_ref", E_hf - E_ref, digits=6)
show("Correlation energy, ground - E_HF", E_ground - E_hf, digits=6)
print("tests ok")
```

Output:

```
General test: spin orbitals 6 , references 3
Four-operator strings checked: 3888
Largest error of H = E_ref+F_N+V_N: 7.1e-15 (model units)
Two-orbital model, input integrals
h11: -1.50 hartree
h22: -0.80 hartree
h12: -0.10 hartree
J11 = (11|11): 0.70 hartree
J22 = (22|22): 0.60 hartree
J12 = (11|22): 0.50 hartree
K12 = (12|12): 0.10 hartree
(11|12): 0.05 hartree
(12|22): 0.04 hartree
Reference with orbital 1 doubly occupied
E_ref: -2.3000 hartree
E_ref converted: -62.586 eV
f11: -0.8000 hartree
f22: 0.1000 hartree
f12: -0.0500 hartree
Sum of occupied f_ii: -1.6000 hartree
Half sum of <ij||ij>: 0.7000 hartree
Removal energy from orbital 1, frozen orbitals: 0.8000 hartree
Attachment energy E(N+1)-E(N), orbital 2, frozen: 0.1000 hartree
Single-reference coupling, bare one-electron part: -0.1000 hartree
Single-reference coupling, bare two-electron part: 0.0500 hartree
F_N in hartree; columns: reference, up, down, double
  reference      0.0000  -0.0500  -0.0500   0.0000
  single up     -0.0500   0.9000   0.0000  -0.0500
  single down   -0.0500   0.0000   0.9000  -0.0500
  double         0.0000  -0.0500  -0.0500   1.8000
V_N in hartree; columns: reference, up, down, double
  reference      0.0000   0.0000   0.0000   0.1000
  single up      0.0000  -0.4000   0.1000  -0.0100
  single down    0.0000   0.1000  -0.4000  -0.0100
  double         0.1000  -0.0100  -0.0100  -0.5000
H - E_ref in hartree; columns: reference, up, down, double
  reference      0.0000  -0.0500  -0.0500   0.1000
  single up     -0.0500   0.5000   0.1000  -0.0600
  single down   -0.0500   0.1000   0.5000  -0.0600
  double         0.1000  -0.0600  -0.0600   1.3000
Ground energy, full diagonalization: -2.314389 hartree
Ground energy minus E_ref: -0.014389 hartree
Ground energy minus E_ref, converted: -0.3915 eV
Orbitals rotated to minimize the reference energy
Rotation angle: 0.07121 rad
Hartree-Fock E_ref: -2.307124 hartree
Hartree-Fock f11: -0.79647 hartree
Hartree-Fock f22: 0.10874 hartree
Hartree-Fock f12: 0.00000 hartree
Orbital relaxation, E_HF - E_ref: -0.007124 hartree
Correlation energy, ground - E_HF: -0.007265 hartree
tests ok
```
